# When Rotational Emission Temperature Differs from Gas Temperature

**Q:** I measured the rotational lines of a nitrogen band near 337 nm in a low-pressure argon–nitrogen discharge. The gas has a temperature, and rotation exchanges energy easily in collisions. So the rotational temperature of the emission must be the gas temperature. What could go wrong?

**A:** The emitting molecule must have time for those collisions. Let us first separate what the spectrum measures from what you infer from it.

Take an excited electronic state with rotational levels $N=1,2,\ldots$ up to a finite limit. I leave its spin structure unresolved and treat it as a rigid rotor. In the algebra $\hbar=k_B=1$, so temperatures are energies:

$$
E_N=B'N(N+1),\qquad g_N=2N+1 .
$$

Here $B'$ is the rotational constant of the emitting state, and the constant part of the energy is dropped. Let $f_N$ be the fraction of excited molecules in level $N$. For this band, where both electronic states have one unit of angular momentum along the molecular axis, a molecule in level $N$ emits into lower level $M$ with branch fraction

$$
s_{NM}=(2M+1)
\begin{pmatrix}N&1&M\\1&0&-1\end{pmatrix}^2,
\qquad \sum_M s_{NM}=1 .
$$

The sum is the orthogonality relation of the angular-momentum coefficients. If the small change of photon frequency along the band is neglected, every level radiates at the same total rate $A$. The photon rate in a line is then proportional to $f_Ns_{NM}$. Dividing by $s_{NM}$ gives the upper-state population, whatever created it.

A temperature enters when you plot $\ln(f_N/g_N)$ against $E_N$. For a Boltzmann distribution at temperature $T$, $f_N/g_N\propto e^{-E_N/T}$, so the slope is $-1/T$. The plot itself does not say that this $T$ belongs to the gas.

**Q:** But the excited molecules are immersed in the gas. In a steady discharge, surely they have had all the time they need?

**A:** The discharge is steady, but each excited molecule is short-lived. The population is continually replaced. Let excitation create $S$ molecules per unit volume and time, with normalized rotational distribution $p_N$. Let each be lost at rate $\Gamma=A+Q$, where $Q$ is the rate of collisional quenching, taken to be independent of $N$. Let $K_{NM}$ be the rate at which collisions move a molecule from $M$ to $N$, and define

$$
\nu_N=\sum_{M\ne N}K_{MN}.
$$

For a uniform plasma without reabsorption, the density $n_N$ obeys

$$
\frac{dn_N}{dt}=Sp_N-(\Gamma+\nu_N)n_N+\sum_{M\ne N}K_{NM}n_M .
$$

Set the derivative to zero and sum over $N$. Collisional transfers cancel, because each loss from one level is a gain in another. This leaves $S=\Gamma n$, with $n=\sum_Nn_N$. Dividing the level equation by $n$ gives

$$
(\Gamma+\nu_N)f_N=\Gamma p_N+\sum_{M\ne N}K_{NM}f_M .
$$

Now collect the collision terms in a matrix with $L_{NN}=\nu_N$ and $L_{NM}=-K_{NM}$ for $N\ne M$:

$$
(\Gamma+L)f=\Gamma p,\qquad f=\Gamma(\Gamma+L)^{-1}p .
$$

The inverse exists: in each column of $\Gamma+L$ the diagonal entry exceeds the sum of the magnitudes of the others by $\Gamma$.

The same solution has a direct physical form,

$$
f=\int_0^\infty \Gamma e^{-\Gamma t}\,e^{-Lt}p\,dt .
$$

To verify it, apply $\Gamma+L$. The integrand becomes $-\Gamma\,d[e^{-(\Gamma+L)t}p]/dt$, whose integral is $\Gamma p$. The upper limit vanishes because $e^{-Lt}p$ remains a normalized distribution while $e^{-\Gamma t}$ decays. Thus $e^{-Lt}p$ is the distribution at age $t$, and the spectrum averages it over the ages of the excited molecules. A steady discharge does not remove the young ones.

**Q:** Collisions still pull toward the gas temperature. Doesn't the average inherit that temperature?

**A:** It inherits a pull, but not equality. Let $b_N$ be the Boltzmann distribution at gas temperature $T_g$. If the collision partners are thermal at $T_g$, detailed balance gives $K_{MN}b_N=K_{NM}b_M$. Therefore

$$
(Lb)_N=\sum_{M\ne N}(K_{MN}b_N-K_{NM}b_M)=0 .
$$

Suppose that $f=b$. The steady equation becomes $\Gamma b=\Gamma p$, and hence $p=b$. Conversely, if $p=b$, then $b$ solves the steady equation, and the solution is unique. So within this model, at finite collision rates and nonzero $\Gamma$, the emitting distribution is the gas distribution if and only if excitation already produces the gas distribution.

This concerns the whole distribution. A slope fitted over a few levels can equal $1/T_g$ by accident, when hot and cold contributions balance. It also leaves room for $f$ to be nearly proportional to $b$ over the fitted levels, which is what a justified direct reading of $T_g$ from the slope requires.

**Q:** Then give me the opposite limit. How do I know that rapid decay preserves the original distribution, rather than merely leaving it somewhere between the two?

**A:** Use the steady level equation again. The collisional gain is nonnegative, so

$$
f_N\ge \frac{\Gamma}{\Gamma+\nu_N}p_N,
\qquad
p_N-f_N\le \frac{\nu_N}{\Gamma+\nu_N}p_N .
$$

Measure the difference by $D(f,p)=\tfrac12\sum_N|f_N-p_N|$. Since both distributions sum to one, their positive and negative differences have equal total size, and $D$ is the sum of $p_N-f_N$ over levels where it is positive. Hence

$$
D(f,p)\le\sum_N p_N\frac{\nu_N}{\Gamma+\nu_N}.
$$

The right side is the probability that a newly excited molecule changes level in a collision before it is lost. If that is small, the nascent distribution survives. If that distribution was nonthermal, so is the emission.

The bound controls populations, not every fitted temperature. A window of levels that holds few molecules can be altered strongly by a small transfer.

**Q:** And if there are many collisions before decay, I recover the gas temperature?

**A:** Approximately, provided that all the relevant rotational relaxation is fast compared with total loss. Write $d=f-b$ and $d_0=p-b$. Subtracting $(\Gamma+L)b=\Gamma b$ from the steady equation gives $(\Gamma+L)d=\Gamma d_0$.

In the variables $u_N=d_N/\sqrt{b_N}$, the collision matrix has off-diagonal elements $-K_{NM}b_M/\sqrt{b_Nb_M}$. These are symmetric by detailed balance. Its quadratic form is

$$
\frac12\sum_{N\ne M}K_{NM}b_M
\left(\frac{d_N}{b_N}-\frac{d_M}{b_M}\right)^2\ge0 .
$$

If collisions connect the whole ladder, this vanishes only for $d\propto b$. Our $d$ has zero sum, which makes it orthogonal to that mode in the symmetric variables. It therefore contains only modes with relaxation rates $\lambda_k\ge\lambda_1>0$. The equation multiplies each mode of $d_0$ by $\Gamma/(\Gamma+\lambda_k)$, so

$$
\|f-b\|\le\frac{\Gamma}{\Gamma+\lambda_1}\|p-b\|,
\qquad \|x\|^2=\sum_N\frac{x_N^2}{b_N}.
$$

The slowest rate $\lambda_1$ matters, not just the number of collisions. The initial norm matters too. For a hot component at $T_h>2T_g$, the factor $p_N^2/b_N$ contains $\exp[E_N(1/T_g-2/T_h)]$, which grows with energy. The initial norm is then large and the bound is weak. Independently of the bound, any component hotter than the gas gains on $b_N$ as the energy rises, so a small hot tail can remain prominent at high $N$.

**Q:** My Boltzmann plot over the first strong lines is nearly straight. Doesn't that exclude such a mixture?

**A:** No. Consider a simple collision model in which each collision at rate $\nu$ redraws the level from $b$, including a possible return to the same level. The balance becomes $(\Gamma+\nu)f_N=\Gamma p_N+\nu b_N$, or

$$
f=\alpha p+(1-\alpha)b,\qquad
\alpha=\frac{\Gamma}{\Gamma+\nu}.
$$

If $p$ itself is a sum of Boltzmann components, then

$$
\frac{f_N}{g_N}=\sum_i\frac{c_i}{Z_i}e^{-E_N/T_i},
\qquad Z_i=\sum_Ng_Ne^{-E_N/T_i},
$$

where $c_i$ is the population fraction of component $i$. Treat $E$ as continuous along this curve and let $w_i(E)$ be the share of component $i$ at energy $E$. Differentiating the logarithm gives the local temperature:

$$
\frac1{T_{\rm loc}}=\sum_i\frac{w_i}{T_i}.
$$

The shares obey $dw_i/dE=w_i(1/T_{\rm loc}-1/T_i)$. Consequently,

$$
\frac{d}{dE}\frac1{T_{\rm loc}}
=\frac1{T_{\rm loc}^2}-\sum_i\frac{w_i}{T_i^2}\le0 ,
$$

because the right side is minus the variance of $1/T_i$. The apparent temperature rises along the plot and tends to that of the hottest component. A short window can hide the curvature. Even a perfectly straight plot is inconclusive: a single hot Boltzmann source without collisions gives a straight line at the source temperature.

**Q:** Why would excitation make a hot distribution? Electrons are light. I would expect them to leave rotation almost unchanged.

**A:** For electron impact with small angular-momentum transfer, that is a reasonable first approximation, and it shows that rapid decay alone does not make a distribution hot. If the ground state is thermal and excitation copies its level populations, then, with the alternating nuclear-spin weights of nitrogen left out,

$$
p_N\propto g_Ne^{-B''N(N+1)/T_g}
=g_N\exp\!\left[-\frac{E_N}{T_g(B'/B'')}\right],
$$

where $B''$ is the ground-state rotational constant. The excited state reads $T_gB'/B''$ without having collided at all.

For nitrogen I take the rough values $B'=0.000225$ eV and $B''=0.000247$ eV. Gas at 300 K gives

$$
300\ {\rm K}\times\frac{0.000225}{0.000247}=273\ {\rm K}.
$$

Allowing one unit of angular-momentum transfer gives 276 K in a fit over $N=5$ to 15. Larger transfers are not included in that number.

Argon metastables offer another route: they can transfer their electronic energy to nitrogen and leave the emitting state rotationally hot. Fast radiation then preserves the heat supplied by the transfer.

**Q:** Put both routes into my discharge. Is the effect large enough to notice?

**A:** Let half the source be the 273 K image and half a chosen 1200 K component. Hold the gas at 300 K. I use a rough radiative lifetime $\tau=37$ ns, so $A=2.70\times10^7\ {\rm s^{-1}}$, and rough rate coefficients $k_r=2\times10^{-10}$ and $k_q=5\times10^{-12}\ {\rm cm^3\,s^{-1}}$ for rotational transfer and quenching.

At 0.1 Torr, $\nu=6.44\times10^5\ {\rm s^{-1}}$ and $\Gamma=2.704\times10^7\ {\rm s^{-1}}$. Their ratio is 0.024, so most molecules are lost before a rotational collision. In the redrawing model, $D(f,p)=0.005$, below its bound of 0.022, while the distance from the gas distribution is 0.22.

The plot shows what this means. Between $N=5$ and $N=15$, the energy rises by $0.05400-0.00675=0.04725$ eV and the log population per state falls by 1.420. These two points give

$$
k_BT\simeq\frac{0.04725}{1.420}\ {\rm eV}=0.0333\ {\rm eV}.
$$

A fit to all levels in that window gives 0.0330 eV, or 383 K. The gas value is 0.0259 eV. Over $N=25$ to 40 the fit gives about 1185 K, close to the hot source. One spectrum has supplied two temperatures, and neither is that of the gas.

**Q:** How can you blame the short lifetime? Perhaps you have merely chosen a hot source.

**A:** Both are needed for the large excess at low $N$, and they can be varied separately. Keep the source, gas temperature, pressure and rate coefficients fixed, but lengthen the radiative lifetime from 37 ns to 37 µs. In the redrawing model the low-$N$ fit drops from 383 K to 304 K; in the energy-gap model introduced below it drops from 386 K to 322 K. Now restore 37 ns and change the source instead. The electron-impact image alone gives 274 K; the hot component alone gives 1069 K.

These two values are for the redrawing model; the energy-gap model gives 274 K and 1177 K. In the redrawing model the hot value is well below 1200 K because the few collided molecules gather at low $N$. For $T\gg B'$, replacing the sum by an integral gives $Z\simeq T/B'$. Per state near zero energy, the gas component relative to the hot one is therefore about $0.024\times1200/300\simeq0.10$, although its population ratio is only 0.024. This steepens the low-$N$ plot.

**Q:** Then I can raise the pressure until the problem disappears.

**A:** Raising it helps, but the answer depends on which levels you fit and how collisions move molecules. To see this, compare the redrawing model with an energy-gap model, in which transfers that release or require much energy are suppressed: a downward rate is taken proportional to $g_{\rm final}e^{-|\Delta E|/T_g}$, and the upward rate follows from detailed balance. In the energy-gap model the mean thermal rate of level changes is set equal to $\nu$. In the redrawing model $\nu$ also counts returns to the same level, so level changes are about 6% less frequent there. The source is held fixed during the scan.

| Pressure (Torr) | $\nu/\Gamma$ | Redrawing, low-$N$ $T$ (K) | Energy-gap, low-$N$ $T$ (K) |
|---:|---:|---:|---:|
| 0.1 | 0.024 | 383 | 386 |
| 1 | 0.24 | 363 | 383 |
| 10 | 2.2 | 319 | 361 |
| 100 | 15 | 304 | 322 |
| 760 | 33 | 302 | 311 |

In the redrawing model every deviation relaxes at $\nu$. In the energy-gap model the deviations relax at different rates. With the 60 levels used here, the slowest one has most of its weight $u_N^2$ at high $N$ and relaxes at 0.20 times the mean thermal rate of level changes; a longer ladder contains still slower ones. This number depends on the chosen energy scale of the law: halving or doubling that scale gives 0.06 or 0.48. "Several collisions per lifetime" is therefore not a universal criterion. At 100 Torr the high-$N$ window still reads about 860 K in the first model and 1100 K in the second.

Quenching adds another limit. At gas density $n_g$, $\nu=k_rn_g$ and $\Gamma=A+k_qn_g$, so

$$
\alpha=\frac{A+k_qn_g}{A+(k_q+k_r)n_g}
\longrightarrow\frac{k_q}{k_q+k_r}
=\frac{5}{205}=0.024 .
$$

Pressure speeds up relaxation, but it also removes molecules sooner. In the redrawing model, with these rough coefficients, a nascent share of about 2.4% remains even in the high-pressure limit. It would be 0.25% for $k_q=5\times10^{-13}$ and 5.7% for $k_q=1.2\times10^{-11}\ {\rm cm^3\,s^{-1}}$.

**Q:** How closely does this describe a real reactor?

**A:** The lifetime, rotational constants and collision coefficients are rough values for the nitrogen band; the 1200 K component and its half share are choices, not measurements. A real metastable source need not be a Boltzmann distribution: the lower argon metastable leaves only about 0.5 eV above the lowest vibrational level of the emitting state, enough to reach about $N=47$. Low-pressure processing belongs to the first rows of the table, and the last row serves as a limit. The assumption most exposed in a real device is the fixed source, because pressure and gas mixture change the metastable density. At 0.1 Torr, replacing the mixed source by either component alone moves the low-$N$ result from 383 K to 274 K or 1069 K.

For the mixed source in the first two rows of the table, the other uncertainties and omissions that I have sized have smaller effects on the low-$N$ result. At higher pressure the choice of collision model can matter as much as the source: at 10 Torr it moves that result from 319 K to 361 K, while in the redrawing model the image alone gives 291 K and the hot component alone 357 K. In the energy-gap model the source still matters more, with 285 K and 568 K. At 1 Torr, halving or doubling $k_r$ changes the redrawing result from 363 K to 373 K or 350 K. Triplet splitting makes the summed level populations of thermal gas at 300 K read 299 K in the low-$N$ window. It also changes the line strengths by up to about 5%, so lines divided by $s_{NM}$ read about 303 K in the $N\to N-1$ branch and 301 K in the $N\to N+1$ branch. At $N=40$, centrifugal distortion changes the rotational energy by 0.5%, and the frequency dependence changes the emission rate by 3%. For an assumed electron density of $10^{10}\ {\rm cm^{-3}}$ and rate coefficient of $10^{-6}\ {\rm cm^3\,s^{-1}}$, rotational collisions with electrons occur at only 0.0004 times the radiative rate. Temperature gradients, cascades from higher states and level-dependent quenching are not sized.

**Q:** So when may I still use the band as a gas thermometer?

**A:** Two cases are simple. In the first, relaxation of the fitted levels is much faster than total loss, and the hot remainder is negligible in that window. You then read $T_g$ directly.

In the second, collisions in the emitting state are rare, but electron impact dominates, transfers little angular momentum, and starts from a ground state whose rotation is thermal with the gas. You then correct for the rotational constants. The image-only result at 0.1 Torr gives

$$
T_g\simeq274\ {\rm K}\times\frac{0.000247}{0.000225}\simeq301\ {\rm K}.
$$

This is for an exact image, which is an idealization: the ground state has no angular momentum along the axis and the emitting state has one unit, so at least one unit must be transferred. With one unit, the 276 K reading corrects to 303 K; with two units the corrected value is about 314 K, and with three about 334 K. The correction does not belong in the first case, where collisions have already replaced the image.

To look for a second source, extend the plot to higher $N$, and vary the argon fraction at fixed total pressure. Curvature or a changing slope is a warning, not proof of a second source. One hot source whose molecules have partly relaxed also curves the plot, and a changed mixture can alter the gas temperature and collision rates. Waiting after a short excitation pulse is no cure here. At 0.1 Torr, one mean rotational collision time is $\Gamma/\nu\simeq42$ excited-state lifetimes, so nearly all molecules excited during the pulse are lost before they relax. If argon metastables outlive the pulse, they go on creating hot molecules, and the late light can look hotter instead of cooler. The numerical output below gives the remaining values for this example.

**Q:** Then my measured slope is a property of the emitting molecules, and calling it the gas temperature requires an argument about their source and their collisions.

**A:** Yes. In your discharge, the first thing to establish is how much of the emission comes from argon metastables.

## Numbers as computed

```
INPUTS (rough typical or chosen values)
Gas temperature: 300 K; hot source: 1200 K
Hot share of source: 0.50
B upper, ground, lower: 0.000225, 0.000247, 0.000203 eV
Radiative lifetime: 37 ns; A = 2.703e+07 1/s
Rotational transfer, quenching: 2.0e-10, 5.0e-12 cm3/s
Fit windows: low N=5-15, high N=25-40
Electron-impact image: 273.3 K; one-unit sum: 276.2 K
PRESSURE SCAN: strong collisions, then energy-gap collisions
p/Torr  Gamma/(1/s)  nu/(1/s)  nu/Gamma  Tlow/K Thigh/K  gap:Tlow/K Thigh/K
   0.1  2.704e+07  6.438e+05    0.0238    383.0   1184.9    385.8   1185.8
   1.0  2.719e+07  6.438e+06    0.2368    362.8   1175.3    383.1   1184.8
  10.0  2.864e+07  6.438e+07    2.2481    319.2   1098.5    361.2   1173.6
 100.0  4.312e+07  6.438e+08   14.9292    303.6    857.2    321.6   1101.5
 760.0  1.493e+08  4.893e+09   32.7611    301.7    723.5    311.2   1023.1
AT 0.1 Torr
Main low-N result: 383.0 K = 0.03300 eV
Gas thermal energy kT: 0.02585 eV
Distance from source, strong: 0.00520; bound: 0.02222
Distance from source, gap: 0.00080; bound: 0.02516
Distance of strong result from gas distribution: 0.2185
N=5: E=0.00675 eV; log population per state=0.000; gas value=-0.000
N=15: E=0.05400 eV; log population per state=-1.420; gas value=-1.828
N=25: E=0.14625 eV; log population per state=-2.857; gas value=-5.396
N=40: E=0.36900 eV; log population per state=-5.049; gas value=-14.012
Low-N temperature, image source only: 273.9 K
Low-N temperature, hot source only: 1068.9 K
Same source, lifetime 37 us: low-N T=303.6 K
Pressure where nu=Gamma: 4.31 Torr
High-pressure nascent share: 0.0244
Gap model lambda1 / thermal mean collision rate: 0.2028
SIZES OF NEGLECTED EFFECTS
Triplet splitting 0.0050 eV: 300 K gas reads 298.8 K at low N
Centrifugal energy change at N=40: 0.53 % (vibration 0.25 eV)
Wavelength: 337 nm; photon: 3.679 eV
Emission-rate change at N=40: 2.94 %
Electron density 1.0e+10 cm-3, rate coefficient 1.0e-06 cm3/s
Electron rotational rate / A: 3.70e-04
Hot rigid-rotor population above N=60: 0.030 %
At 1 Torr, rotational rate times 0.5: low-N T=372.6 K
At 1 Torr, rotational rate times 2.0: low-N T=349.5 K
```
